**Square fin between black contacts: transmission and Casimir error**

The program computes the ballistic phonon transmission W of a fin of side a and length L = 10a with diffuse walls, and compares the Casimir conductivity k_C = CvΛ/3 with the apparent value k_app = CvLW/4. Here C is the heat capacity per volume, v the phonon speed and Λ = 1.115a the Casimir length. It asserts that the closed view factor agrees with direct integration, that Λ agrees with the integrated view factor and with an independent group-velocity calculation, and that the bound for a wall profile falling linearly from 1 to 0 agrees with an explicit network sum. It also asserts energy closure of the wall patches, second-order convergence, the ordering of the upper bounds, and agreement of W with Monte Carlo phonon tracing within four standard errors. The output gives W = 0.1195, so k_C is 24% above k_app; the excess falls to about 4% at L = 80a. For a 100 nm wide fin at 20 K the conductance is 8.1 nW/K. Phonon focusing, which is neglected, raises the transmission in the long-fin limit by about 15% along [110] and 72% along [100] for the rough elastic constants used; at L = 10a the changes are smaller.

## Program and output

```python
# RESULT UNDER TEST: a square fin (side a, length L = 10 a) with diffuse walls and
# black contacts has conductance G = (C v a^2 / 4) W, with W purely geometric.
# The infinite-fin (Casimir) conductivity k_C = C v Lam / 3, where
# Lam/a = 1.5 ln(1+sqrt 2) - (sqrt 2 - 1)/2, exceeds k_app = G L / a^2 by the
# factor 4 Lam / (3 L W).  C: heat capacity per volume, v: phonon speed,
# W: transmission, F(x): view factor of two facing squares a distance x apart.
# Geometry is computed in units of a; the wall emission b runs from 1 to 0.
import numpy as np
from scipy.integrate import quad, dblquad
from scipy.constants import hbar, k as kB

PI = np.pi
LENGTH = 10
rng = np.random.default_rng(12345)


def square_view(x):
    """Closed form of the view factor between facing unit squares."""
    X = 1.0 / x
    root = np.sqrt(1 + X * X)
    return 2 / (PI * X * X) * (np.log(root * root / np.sqrt(1 + 2 * X * X))
                               + 2 * X * root * np.arctan(X / root)
                               - 2 * X * np.arctan(X))


def edge_potential(p, q, s):
    """Its differences give exchange areas of perpendicular rectangles."""
    rho2 = p * p + q * q
    rho = np.sqrt(rho2)
    r2 = np.maximum(rho2 + s * s, 1e-300)
    return -(0.5 * (s * s - rho2) * np.log(r2)
             + 2 * rho * s * np.arctan2(s, rho)) / (4 * PI)


def facing_potential(X, Y):
    """Its second differences give exchange areas of opposite walls."""
    rx, ry = np.sqrt(1 + X * X), np.sqrt(1 + Y * Y)
    return (-0.5 * np.log(1 + X * X + Y * Y) + X * ry * np.arctan(X / ry)
            + Y * rx * np.arctan(Y / rx)) / (2 * PI)


def exchange_areas(ny, nz, length):
    """Wall-wall matrix and wall-contact vectors for ny*nz patches per wall."""
    hy, hz = 1.0 / ny, length / nz
    y = np.linspace(0, 1, ny + 1)
    zeta = hz * np.arange(-1, nz + 1)
    adj = edge_potential(y[:, None, None], y[None, :, None], zeta[None, None, :])
    adj = np.diff(np.diff(np.diff(adj, axis=0), axis=1), n=2, axis=2)
    eta = hy * np.arange(-ny, ny + 1)
    opp = facing_potential(eta[:, None], zeta[None, :])
    opp = np.diff(np.diff(opp, n=2, axis=0), n=2, axis=1)
    i = np.arange(ny)
    total = opp[i[:, None] - i[None, :] + ny - 1] + adj + adj[::-1, ::-1]
    m = np.arange(nz)
    wall = total[:, :, np.abs(m[:, None] - m[None, :])]
    wall = wall.transpose(0, 2, 1, 3).reshape(ny * nz, ny * nz)
    z = hz * np.arange(nz + 1)[None, :]

    def to_contact(s):
        return edge_potential(z, 1.0, s) - edge_potential(z, 0.0, s)
    g = to_contact(y[:, None]) - to_contact(y[:, None] - 1)
    first = np.diff(np.diff(g, axis=0), axis=1)
    return wall, first.ravel(), first[:, ::-1].ravel(), hy * hz


def solve_fin(ny, nz, length):
    wall, first, second, area = exchange_areas(ny, nz, length)
    closure = np.max(np.abs(wall.sum(axis=1) + first + second - area)) / area
    b = np.linalg.solve(area * np.eye(len(first)) - wall, first)
    W = square_view(length) + 4 * second @ b
    return W, b.reshape(ny, nz).mean(axis=0), closure


def dissipation_linear(nz, length):
    """Network dissipation of a wall profile falling linearly from 1 to 0."""
    wall, first, second, _ = exchange_areas(1, nz, length)
    b = 1 - (np.arange(nz) + 0.5) / nz
    pair = 0.5 * np.sum(wall * (b[:, None] - b[None, :])**2)
    return square_view(length) + 4 * (first @ (1 - b)**2 + second @ b**2 + pair)


def trace_phonons(count, length, spectrum=None, scale=0.0):
    """Fraction transmitted; scale = 2*roughness*k at reduced frequency 1.

    With a spectrum, the diffuse share still leaves by the cosine law. As the
    mirror probability depends on angle, this breaks detailed balance, so the
    result for partly specular walls is only a rough estimate.
    """
    passed, batch = 0, 50000
    for _ in range(count // batch):
        x, y = rng.random(batch), rng.random(batch)
        z = np.zeros(batch)
        u, phi = rng.random(batch), 2 * PI * rng.random(batch)
        dx, dy = np.sqrt(1 - u) * np.cos(phi), np.sqrt(1 - u) * np.sin(phi)
        dz = np.sqrt(u)
        freq = np.zeros(batch)
        if spectrum is not None:
            freq = np.interp(rng.random(batch), spectrum[1], spectrum[0])
        while z.size:
            tx, ty = ((dx > 0) - x) / dx, ((dy > 0) - y) / dy
            t = np.minimum(tx, ty)
            z = z + dz * t
            passed += np.count_nonzero(z >= length)
            keep = (z > 0) & (z < length)
            hit_x = (tx < ty)[keep]
            x, y = (x + dx * t)[keep], (y + dy * t)[keep]
            z, dx, dy, dz, freq = z[keep], dx[keep], dy[keep], dz[keep], freq[keep]
            x = np.where(hit_x, dx > 0, np.clip(x, 0, 1)).astype(float)
            y = np.where(hit_x, np.clip(y, 0, 1), dy > 0).astype(float)
            normal = np.where(hit_x, dx, dy)
            u, phi = rng.random(z.size), 2 * PI * rng.random(z.size)
            out = -np.sign(normal) * np.sqrt(u)
            side = np.sqrt(1 - u) * np.cos(phi)
            along = np.sqrt(1 - u) * np.sin(phi)
            nx, ny = np.where(hit_x, out, side), np.where(hit_x, side, out)
            if spectrum is not None:
                mirror = rng.random(z.size) < np.exp(-(scale * freq * normal)**2)
                nx = np.where(mirror, np.where(hit_x, -dx, dx), nx)
                ny = np.where(mirror, np.where(hit_x, dy, -dy), ny)
                along = np.where(mirror, dz, along)
            dx, dy, dz = nx, ny, along
    W = passed / count
    return W, np.sqrt(W * (1 - W) / count)


def casimir_slope(c11, c12, c44, frame, nt=120, nphi=240):
    """Limit of W*L/a for a long fin of a cubic crystal, from group velocities."""
    theta = (np.arange(nt) + 0.5) * PI / 2 / nt
    phi = (np.arange(nphi) + 0.5) * 2 * PI / nphi
    th, ph = [q.ravel() for q in np.meshgrid(theta, phi, indexing="ij")]
    local = np.stack([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph),
                      np.cos(th)], axis=1)
    n = local @ frame                      # rows of frame: side, side, fin axis
    extra = c11 - c12 - 2 * c44
    matrix = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for j in range(3):
        matrix[:, j, j] += c44 + extra * n[:, j]**2
    values, vectors = np.linalg.eigh(matrix)
    numerator = denominator = 0.0
    for branch in range(3):
        c = np.sqrt(values[:, branch])[:, None]
        e = vectors[:, :, branch]
        dot = np.sum(e * n, axis=1)[:, None]
        vel = ((c12 + c44) * dot * e + c44 * n + extra * n * e * e) / c
        vel = np.abs(vel @ frame.T)
        big = np.maximum(vel[:, 0], vel[:, 1])
        small = np.minimum(vel[:, 0], vel[:, 1])
        time = 1 / (2 * big) - small / (6 * big**2)
        weight = np.sin(th) / c[:, 0]**3
        numerator += 2 * np.sum(weight * vel[:, 2]**2 * time)
        denominator += np.sum(weight * vel[:, 2])
    return numerator / denominator


# ---- view factor and Casimir length -------------------------------------
for x in (0.7, 3.0):
    direct = dblquad(lambda u, w: 4 * (1 - u) * (1 - w) * x * x
                     / (PI * (x * x + u * u + w * w)**2), 0, 1, 0, 1)[0]
    assert abs(direct - square_view(x)) < 1e-7
lam = 1.5 * np.log(1 + np.sqrt(2)) - (np.sqrt(2) - 1) / 2
far = 50.0
area_F = quad(square_view, 0, 1)[0] + quad(square_view, 1, far, limit=200)[0]
area_F += 1 / (PI * far)                   # tail of F = 1/(pi x^2)
assert abs(1.5 * area_F - lam) < 1e-5
slope_iso = casimir_slope(160., 60., 50., np.eye(3))
assert abs(slope_iso - 4 * lam / 3) < 2e-3

# ---- bounds from linear wall profiles -----------------------------------
F_end = square_view(LENGTH)
m0 = (quad(square_view, 0, 1)[0] + quad(square_view, 1, LENGTH)[0]) / LENGTH
m1 = (quad(lambda x: x * square_view(x), 0, 1)[0]
      + quad(lambda x: x * square_view(x), 1, LENGTH)[0]) / LENGTH**2
W_linear = 2 * m0 - 2 * m1
g = 1 + F_end
s_best = (g - 2 * m0) / (g - 4 * m1)
W_bound = g / 2 - (g - 2 * m0)**2 / (2 * (g - 4 * m1))
d_coarse, d_fine = dissipation_linear(80, LENGTH), dissipation_linear(160, LENGTH)
assert abs((4 * d_fine - d_coarse) / 3 - W_linear) < 5e-5

# ---- full wall equation, refined and extrapolated in patch size ----------
grids = [(3, 30), (6, 60), (12, 120)]
runs = [solve_fin(ny, nz, LENGTH) for ny, nz in grids]
W_grid = [r[0] for r in runs]
assert max(r[2] for r in runs) < 1e-6      # every patch conserves energy
assert W_grid[0] > W_grid[1] > W_grid[2]
ratio = (W_grid[0] - W_grid[1]) / (W_grid[1] - W_grid[2])
assert 3 < ratio < 5                       # second-order convergence
W = (4 * W_grid[2] - W_grid[1]) / 3
profile = runs[2][1]
mid_slope = (profile[59] - profile[60]) * 120
W_ring = solve_fin(1, 120, LENGTH)[0]
assert W_ring > W_grid[2]
W_casimir = 4 * lam / (3 * LENGTH)
assert W_casimir > W_linear > W_bound > W
W_mc, err_mc = trace_phonons(600000, LENGTH)
assert abs(W_mc - W) < 4 * err_mc
error = W_casimir / W - 1
W_series = 1 / (1 + 1 / W_casimir)

lengths = (5, 10, 20, 40, 80)
length_errors = []
for ell in lengths:
    coarse, fine = solve_fin(1, 4 * ell, ell)[0], solve_fin(1, 8 * ell, ell)[0]
    length_errors.append(4 * lam / (3 * ell) / ((4 * fine - coarse) / 3) - 1)
assert all(p > q > 0 for p, q in zip(length_errors, length_errors[1:]))
assert abs(length_errors[1] - error) < 0.01

# ---- worked example: rough parameters of a cryogenic semiconductor fin ---
width, T, dT, v = 100e-9, 20.0, 1.0, 6000.0
roughness, bulk_path, spacing = 3e-9, 20e-6, 0.3e-9
k_unit = kB * T / (hbar * v)               # wave number at reduced frequency 1


def heat_weight(x):
    return x**4 / (4 * np.sinh(x / 2)**2)


norm = quad(heat_weight, 0, 60)[0]
C = 2 * PI**2 / 5 * kB * k_unit**3
assert abs(3 * kB * k_unit**3 * norm / (2 * PI**2) / C - 1) < 1e-8


def emitted(temp):
    """Energy flux of three branches into the outgoing half-sphere."""
    kt = kB * temp / (hbar * v)
    spectral = quad(lambda x: x**3 / np.expm1(x), 0, 60)[0]
    angular = quad(lambda mu: 2 * PI * v * mu, 0, 1)[0]
    return 3 / (2 * PI)**3 * kt**3 * kB * temp * spectral * angular


flux_slope = (emitted(T + 0.01) - emitted(T - 0.01)) / 0.02
assert abs(flux_slope / (C * v / 4) - 1) < 1e-5
k_C = C * v * lam * width / 3
G = C * v * width**2 * W / 4
k_app = G * LENGTH * width / width**2
assert abs(k_C / k_app - 1 - error) < 1e-10

# ---- sizes of neglected effects -----------------------------------------
xs = np.linspace(1e-4, 35, 7000)
cdf = np.cumsum(heat_weight(xs))
cdf = cdf / cdf[-1]
W_rough, err_rough = trace_phonons(300000, LENGTH, (xs, cdf), 2 * roughness * k_unit)
assert W_rough > W
x_peak = xs[np.argmax(heat_weight(xs))]
wavelength = 2 * PI / (k_unit * x_peak)
inverse_x = quad(lambda x: heat_weight(x) / x, 0, 60)[0] / norm
wave_term = 4 * inverse_x / (k_unit * width)
dispersion = 1 - np.cos(k_unit * x_peak * spacing / 2)
r = 1 / np.sqrt(2)
frame110 = np.array([[r, -r, 0], [0, 0, 1], [r, r, 0]])
elastic = (160., 60., 80.)
focus100 = casimir_slope(*elastic, np.eye(3)) / slope_iso - 1
focus110 = casimir_slope(*elastic, frame110) / slope_iso - 1
half = dT / 2
nonlinear = (emitted(T + half) - emitted(T - half)) / (flux_slope * dT) - 1

print(f"Casimir length Lam/a: {lam:.5f}")
print(f"View factor between the contacts F(L): {F_end:.6f}")
print(f"Moments m0, m1: {m0:.6f}, {m1:.6f}")
print(f"Casimir transmission 4 Lam/(3L): {W_casimir:.5f}")
print(f"Bound, linear profile from 1 to 0: {W_linear:.5f}")
print(f"Best slope factor s: {s_best:.4f}")
print(f"Bound, best linear profile: {W_bound:.5f}")
for (ny, nz), value in zip(grids, W_grid):
    print(f"Patch solution, {ny} x {nz} per wall: {value:.6f}")
print(f"Ratio of successive grid changes: {ratio:.2f}")
print(f"Extrapolated transmission W: {W:.5f}")
print(f"Same on 1 x 120 patches (no variation across wall): {W_ring:.6f}")
print(f"Phonon tracing, W and standard error: {W_mc:.5f}, {err_mc:.5f}")
print(f"Wall emission b in first ring (z = a/24): {profile[0]:.4f}")
print(f"Wall emission b in last ring: {profile[-1]:.4f}")
print(f"Midplane slope -L db/dz: {mid_slope:.4f}")
print(f"Casimir conductivity too high by: {100 * error:.2f} %")
print(f"Series formula for W: {W_series:.5f}")
print(f"Series formula too high by: {100 * (W_series / W - 1):.2f} %")
for ell, value in zip(lengths, length_errors):
    print(f"Casimir excess at L/a = {ell} (ring profile): {100 * value:.2f} %")
print(f"Fin width, length: {width * 1e9:.0f} nm, {LENGTH * width * 1e9:.0f} nm")
print(f"Temperature, difference: {T:.0f} K, {dT:.0f} K")
print(f"Phonon speed (rough): {v / 1000:.1f} km/s")
print(f"Heat capacity C: {C / 1000:.3f} kJ/(m^3 K)")
print(f"Casimir length: {lam * width * 1e9:.1f} nm")
print(f"Casimir conductivity k_C: {k_C:.4f} W/(m K)")
print(f"Apparent conductivity k_app: {k_app:.4f} W/(m K)")
print(f"Conductance G: {G * 1e9:.3f} nW/K")
print(f"Heat flow: {G * dT * 1e9:.3f} nW")
print(f"Dominant wavelength: {wavelength * 1e9:.2f} nm")
print(f"Wall roughness (rough value): {roughness * 1e9:.1f} nm")
print(f"W with partly specular walls, error: {W_rough:.5f}, {err_rough:.5f}")
print(f"Change of W by specularity (rough estimate): {100 * (W_rough / W - 1):.1f} %")
print(f"Elastic constants C11, C12, C44 (rough): {elastic} GPa")
print(f"Focusing, change of long-fin W, [100]: {100 * focus100:.1f} %")
print(f"Focusing, change of long-fin W, [110]: {100 * focus110:.1f} %")
print(f"Bulk mean free path (rough): {bulk_path * 1e6:.0f} um")
print(f"Bulk scattering, size Lam/path: {100 * lam * width / bulk_path:.2f} %")
print(f"Wave correction to mode count, size: {100 * wave_term:.1f} %")
print(f"Plane spacing (rough): {spacing * 1e9:.1f} nm")
print(f"Dispersion, drop of group speed (nearest-neighbour chain): {100 * dispersion:.1f} %")
print(f"Finite temperature difference: {100 * nonlinear:.3f} %")
print("all tests passed")
```

Printed output:

```
Casimir length Lam/a: 1.11495
View factor between the contacts F(L): 0.003162
Moments m0, m1: 0.071154, 0.008311
Casimir transmission 4 Lam/(3L): 0.14866
Bound, linear profile from 1 to 0: 0.12569
Best slope factor s: 0.8876
Bound, best linear profile: 0.11955
Patch solution, 3 x 30 per wall: 0.122346
Patch solution, 6 x 60 per wall: 0.120208
Patch solution, 12 x 120 per wall: 0.119657
Ratio of successive grid changes: 3.88
Extrapolated transmission W: 0.11947
Same on 1 x 120 patches (no variation across wall): 0.119660
Phonon tracing, W and standard error: 0.11920, 0.00042
Wall emission b in first ring (z = a/24): 0.9448
Wall emission b in last ring: 0.0552
Midplane slope -L db/dz: 0.8629
Casimir conductivity too high by: 24.43 %
Series formula for W: 0.12942
Series formula too high by: 8.33 %
Casimir excess at L/a = 5 (ring profile): 44.05 %
Casimir excess at L/a = 10 (ring profile): 24.42 %
Casimir excess at L/a = 20 (ring profile): 13.51 %
Casimir excess at L/a = 40 (ring profile): 7.44 %
Casimir excess at L/a = 80 (ring profile): 4.07 %
Fin width, length: 100 nm, 1000 nm
Temperature, difference: 20 K, 1 K
Phonon speed (rough): 6.0 km/s
Heat capacity C: 4.530 kJ/(m^3 K)
Casimir length: 111.5 nm
Casimir conductivity k_C: 1.0102 W/(m K)
Apparent conductivity k_app: 0.8118 W/(m K)
Conductance G: 8.118 nW/K
Heat flow: 8.118 nW
Dominant wavelength: 3.76 nm
Wall roughness (rough value): 3.0 nm
W with partly specular walls, error: 0.13123, 0.00062
Change of W by specularity (rough estimate): 9.8 %
Elastic constants C11, C12, C44 (rough): (160.0, 60.0, 80.0) GPa
Focusing, change of long-fin W, [100]: 72.2 %
Focusing, change of long-fin W, [110]: 15.1 %
Bulk mean free path (rough): 20 um
Bulk scattering, size Lam/path: 0.56 %
Wave correction to mode count, size: 2.5 %
Plane spacing (rough): 0.3 nm
Dispersion, drop of group speed (nearest-neighbour chain): 3.1 %
Finite temperature difference: 0.062 %
all tests passed
```
